# Orbit-resolved magnetoconductivity: closed-orbit saturation, open-orbit growth and compensation: a program that tests the result

```python
# Result under test: Chambers conductivity from traced Fermi-surface orbits.
# Uncompensated closed orbits give saturating transverse resistivity; open
# orbits along one k direction q give rho_qq ~ B^2 while rho_pp saturates.
# Closed compensated sheets also give B^2; two open directions saturate
# if the tubes cross without a gap.
# Symbols: (p,q,b) right-handed axes, field B along b, electron charge -e;
# k in 1/nm, E in eV, w = dE/dk in eV nm, u = scaled time along an orbit,
# U = its period, x = kappa*tau = scaled relaxation time, sigma in S/m.
# The hole tube is centred at kx = 2 pi/a; kx below is measured from there.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

e, hbar, kB = sc.e, sc.hbar, sc.k
a = 0.389            # nm, fcc cube edge
t, tz = 0.25, 0.02   # eV, in-plane and axial hopping of the hole tube
EF = 0.80            # eV, Fermi level of the tube band
ts = 0.15            # eV, hopping of the electron band
tau0 = 5e-12         # s, clean metal at low temperature
PREF = e**3 * 1e9 / (4 * np.pi**3 * hbar**2)
N = 512


def scaled_tau(B, tau):
    return e**2 * 1e-18 * B * tau / hbar**2


def tube_energy(k):
    return (4*t*np.cos(a*k[0]/2)*np.cos(a*k[1]/2)
            - 2*tz*np.cos(a*k[2]))


def tube_gradient(k):
    x, y = a*k[0]/2, a*k[1]/2
    return np.array([-2*t*a*np.sin(x)*np.cos(y),
                     -2*t*a*np.cos(x)*np.sin(y),
                     2*tz*a*np.sin(a*k[2])])


def pocket_energy(k):
    cx, cy, cz = np.cos(a*k[0]/2), np.cos(a*k[1]/2), np.cos(a*k[2]/2)
    return -4*ts*(cx*cy + cy*cz + cz*cx)


def pocket_gradient(k):
    h = [a*k[0]/2, a*k[1]/2, a*k[2]/2]
    c = [np.cos(v) for v in h]
    return 2*ts*a*np.array([np.sin(h[0])*(c[1]+c[2]),
                            np.sin(h[1])*(c[2]+c[0]),
                            np.sin(h[2])*(c[0]+c[1])])


def trace(energy, gradient, start, p, q, weight):
    """Follow one orbit until it closes or advances by a period of the band."""
    start = np.array(start, float)
    sign = np.sign(gradient(start)[p])

    def flow(u, k):
        w = gradient(k)
        d = np.zeros(3)
        d[p], d[q] = -w[q], w[p]
        return d

    def section(u, k):
        return 1.0 if u == 0 else sign*np.sin(a*(k[q]-start[q]))
    section.terminal = True
    section.direction = 1
    run = solve_ivp(flow, (0, 1e5), start, method="DOP853", rtol=1e-10,
                    atol=1e-11, events=section, dense_output=True)
    assert len(run.t_events[0]) == 1
    U = run.t_events[0][0]
    k = run.sol(np.linspace(0, U, N, endpoint=False))
    assert np.max(np.abs(energy(k) - energy(start))) < 1e-7
    shift = (run.y_events[0][0][q] - start[q])*a/(2*np.pi)
    assert abs(shift - round(shift)) < 1e-6
    w = gradient(k)
    # mean velocity is fixed by the period of the band crossed
    drift = round(shift)*2*np.pi/a/U
    assert abs(w[p].mean() - drift) < 1e-5
    assert abs(w[q].mean()) < 1e-5
    return dict(weight=weight, U=U, kp=k[p], wp=w[p], wq=w[q],
                turns=int(round(shift)))


def conductivity(orbits, B, tau):
    x = scaled_tau(B, tau)
    n = np.fft.fftfreq(N, 1/N)
    S = np.zeros((2, 2))
    for o in orbits:
        c = np.fft.fft(np.array([o["wp"], o["wq"]]), axis=1)/N
        memory = 1/(1 + 2j*np.pi*n*x/o["U"])
        S += o["weight"]*o["U"]*((np.conj(c)*1.0) @ (c*memory).T).real
    return PREF*tau*S


def rho(orbits, B, tau=tau0):
    return np.linalg.inv(conductivity(orbits, B, tau))


def geometry(orbits):
    """High-field coefficients from orbit shapes and periods only."""
    C = A = H = 0.0
    for o in orbits:
        m = o["weight"]*o["U"]
        dk = o["kp"] - o["kp"].mean()
        C += m*(o["turns"]*2*np.pi/a/o["U"])**2
        A += m*np.mean(dk**2)
        H -= m*np.mean(o["wp"]*dk)
    return C, A, H


def bisect(increasing, shape, top):
    lo, hi = np.zeros(shape), np.full(shape, top)
    for _ in range(50):
        mid = (lo + hi)/2
        below = increasing(mid) < 0
        lo, hi = np.where(below, mid, lo), np.where(below, hi, mid)
    return (lo + hi)/2


def tube_radius(phi, kz, level):
    def f(r):
        return level - tube_energy((r*np.cos(phi), r*np.sin(phi), kz))
    return bisect(f, phi.shape, np.pi/a)


def pocket_density(level):
    c, wc = np.polynomial.legendre.leggauss(24)
    ph = np.arange(32)*2*np.pi/32
    c2, p2 = np.meshgrid(c, ph, indexing="ij")
    s2 = np.sqrt(1 - c2**2)

    def f(r):
        return pocket_energy((r*s2*np.cos(p2), r*s2*np.sin(p2),
                              r*c2)) - level
    r = bisect(f, c2.shape, 4/a)
    volume = np.sum(wc[:, None]*r**3/3)*2*np.pi/32
    return volume/(4*np.pi**3)


# surface grid of the tube, used for densities and the Boltzmann solver
NP, NZ = 45, 27
PHI, KZ = np.meshgrid(np.arange(NP)*2*np.pi/NP,
                      np.arange(NZ)*2*np.pi/NZ/a, indexing="ij")
RAD = tube_radius(PHI, KZ, EF)
CELL = 2*(2*np.pi/NP)*(2*np.pi/NZ/a)   # two axial periods per zone
W = tube_gradient((RAD*np.cos(PHI), RAD*np.sin(PHI), KZ))
W_RADIAL = W[0]*np.cos(PHI) + W[1]*np.sin(PHI)
MEASURE = CELL*RAD/np.abs(W_RADIAL)
n_h = np.sum(RAD**2/2)*CELL/(4*np.pi**3)


def periodic_derivative(n):
    d = np.arange(n)[:, None] - np.arange(n)[None, :]
    s = np.sin(np.pi*d/n)
    s[d == 0] = 1.0
    D = 0.5*(-1.0)**np.abs(d)/s
    D[d == 0] = 0.0
    return D


D_PHI = np.kron(periodic_derivative(NP), np.eye(NZ))
D_KZ = np.kron(np.eye(NP), a*periodic_derivative(NZ))


def grid_conductivity(B, tau, p, q, anisotropy=0.0):
    """Solve the Boltzmann equation on the surface, without orbits."""
    x = scaled_tau(B, tau)
    kdot = np.zeros_like(W)
    kdot[p], kdot[q] = -x*W[q], x*W[p]
    phidot = (-np.sin(PHI)*kdot[0] + np.cos(PHI)*kdot[1])/RAD
    M = phidot.reshape(-1, 1)*D_PHI + kdot[2].reshape(-1, 1)*D_KZ
    M[np.diag_indices(NP*NZ)] += (1 + anisotropy*np.cos(4*PHI)).ravel()
    w = np.array([W[p].ravel(), W[q].ravel()])
    G = np.linalg.solve(M, w.T)
    return PREF*tau*((w*MEASURE.ravel()) @ G)


# hole tube, field along its axis: closed orbits
tube_z = []
for i in range(12):
    kz = 2*np.pi*i/12/a
    kx = 2/a*np.arccos((EF + 2*tz*np.cos(a*kz))/(4*t))
    tube_z.append(trace(tube_energy, tube_gradient, (kx, 0, kz),
                        0, 1, 2*2*np.pi/12/a))

# hole tube, field across its axis: open lines and a few closed loops
k_neck = 2/a*np.arccos((EF + 2*tz)/(4*t))
k_belly = 2/a*np.arccos((EF - 2*tz)/(4*t))
tube_x = []
nodes, node_weights = np.polynomial.legendre.leggauss(16)
nodes, node_weights = (nodes + 1)/2, node_weights/2
for s, ws in zip(nodes, node_weights):
    for kx, width, copies, is_open in (
            (k_neck*(1 - s*s), k_neck, 8, True),
            (k_neck + (k_belly-k_neck)*s*s, k_belly-k_neck, 4, False)):
        ky = 2/a*np.arccos((EF - 2*tz)/(4*t*np.cos(a*kx/2)))
        o = trace(tube_energy, tube_gradient, (kx, ky, np.pi/a),
                  1, 2, copies*width*2*s*ws)
        assert (o["turns"] != 0) == is_open
        tube_x.append(o)
assert all(o["turns"] == 0 for o in tube_z)


def make_pocket(density):
    level = brentq(lambda E: pocket_density(E) - density,
                   -11*ts, -4*ts, xtol=1e-13)
    top = brentq(lambda k: pocket_energy((0, 0, k)) - level, 0, 4/a)
    g, wg = np.polynomial.legendre.leggauss(12)
    found = []
    for s, ws in zip((g + 1)/2, wg/2):
        kx = brentq(lambda k: pocket_energy((k, 0, s*top)) - level,
                    0, 4/a, xtol=1e-13)
        found.append(trace(pocket_energy, pocket_gradient,
                           (kx, 0, s*top), 0, 1, 2*top*ws))
    assert all(o["turns"] == 0 for o in found)
    return found, level


half, level_half = make_pocket(n_h/2)
full, level_full = make_pocket(n_h)
# the pocket is cubic, so one transverse tensor serves both field axes
closed, opened = tube_z + half, tube_x + half
comp_closed, comp_open = tube_z + full, tube_x + full


def rho_crossed(B):
    s = conductivity(tube_x, B, tau0)
    R = np.array([[0., -1.], [1., 0.]])
    return np.linalg.inv(s + R @ s @ R.T)


# density of states must not depend on the direction of slicing
dos_z = sum(o["weight"]*o["U"] for o in tube_z)
dos_x = sum(o["weight"]*o["U"] for o in tube_x)
assert abs(dos_x/dos_z - 1) < 1e-3
assert abs(MEASURE.sum()/dos_z - 1) < 1e-4

# orbit period against the energy derivative of the enclosed area
ring = np.arange(64)*2*np.pi/64
dE = 1e-4
areas = [np.sum(tube_radius(ring, 0.0, EF+s*dE)**2/2)*2*np.pi/64
         for s in (-1, 1)]
U_area = abs(areas[1] - areas[0])/(2*dE)
assert abs(U_area/tube_z[0]["U"] - 1) < 1e-5

# full tensor against the orbit-free Boltzmann solution
grid_error = 0.0
for orbits, p, q in ((tube_z, 0, 1), (tube_x, 1, 2)):
    s1 = conductivity(orbits, 3.0, tau0)
    s2 = grid_conductivity(3.0, tau0, p, q)
    scale = np.sqrt(np.outer(np.diag(s1), np.diag(s1)))
    grid_error = max(grid_error, np.max(np.abs(s1 - s2)/scale))
assert grid_error < 3e-3, grid_error

# high-field laws; these fields only serve to make B*tau large
B1, B2 = 200.0, 400.0
hall = conductivity(closed, B2, tau0)[0, 1]*B2/(e*(n_h/2)*1e27)
assert abs(hall - 1) < 2e-3, hall
_, A_c, H_c = geometry(closed)
rho_limit = A_c/H_c**2/(PREF*tau0)
assert abs(rho(closed, B2)[0, 0]/rho_limit - 1) < 1e-2
C_o, A_o, H_o = geometry(opened)
sigma_limit = PREF*tau0*C_o
assert abs(conductivity(opened, B2, tau0)[0, 0]/sigma_limit - 1) < 1e-2
det_o = C_o*A_o + H_o**2
coefficient = C_o*scaled_tau(1.0, tau0)**2/det_o/(PREF*tau0)
assert abs(rho(opened, B2)[1, 1]/(coefficient*B2**2) - 1) < 2e-2
rho_pp_limit = A_o/det_o/(PREF*tau0)
assert abs(rho(opened, B2)[0, 0]/rho_pp_limit - 1) < 2e-2


def exponent(function, i, lo=B1, hi=B2):
    return np.log(function(hi)[i, i]/function(lo)[i, i])/np.log(hi/lo)


cases = [("closed, n_e=n_h/2, rho_xx", lambda B: rho(closed, B), 0, 0),
         ("open, n_e=n_h/2, rho_zz", lambda B: rho(opened, B), 1, 2),
         ("open, n_e=n_h/2, rho_yy", lambda B: rho(opened, B), 0, 0),
         ("closed, n_e=n_h, rho_xx", lambda B: rho(comp_closed, B), 0, 2),
         ("closed, n_e=n_h, rho_yy", lambda B: rho(comp_closed, B), 1, 2),
         ("open, n_e=n_h, rho_zz", lambda B: rho(comp_open, B), 1, 2),
         ("open, n_e=n_h, rho_yy", lambda B: rho(comp_open, B), 0, 0),
         ("two crossed tubes, rho_zz", rho_crossed, 1, 0)]
exponents = []
for name, function, i, expected in cases:
    value = exponent(function, i)
    assert abs(value - expected) < 0.05, (name, value)
    exponents.append((name, value, exponent(function, i, 20., 40.)))


def rise(orbits, i, B, tau=tau0):
    return rho(orbits, B, tau)[i, i]/rho(orbits, 0., tau)[i, i] - 1


def rise_anisotropic(pocket, i, B, p, q, strength):
    r = []
    for field in (0.0, B):
        s = (grid_conductivity(field, tau0, p, q, strength)
             + conductivity(pocket, field, tau0))
        r.append(np.linalg.inv(s)[i, i])
    return r[1]/r[0] - 1


# sizes of neglected effects at 10 T
B = 10.0
mass = hbar**2*tube_z[0]["U"]/(2*np.pi*e*1e-18)
omega = e*B/mass
v = np.sqrt(np.sum(MEASURE*(W[0]**2+W[1]**2))/MEASURE.sum())*e*1e-9/hbar
k_mean = RAD.mean()
width = 2*k_mean*1e9*hbar/(e*B)*1e9
film = 50.0
tau_film = 1/(1/tau0 + v/(film*1e-9))
tau_room = 1e-14
gap = 0.1
B_break = np.pi*(gap*e)**2/(2*hbar*e*v**2)
T = 4.0
X = 2*np.pi**2*kB*T/(hbar*omega)
damping = X/np.sinh(X)*np.exp(-np.pi/(omega*tau0))
aniso = 0.3

print(f"lattice constant a = {a} nm; t = {t} eV; tz = {tz} eV")
print(f"tube Fermi level = {EF} eV; band top at 4t+2tz = {4*t+2*tz:.2f} eV")
print(f"electron hopping ts = {ts} eV; tau = {tau0*1e12:.1f} ps")
print(f"hole density = {n_h:.4f} nm^-3 = {n_h*a**3/4:.4f} per atom")
print(f"pocket level, half density = {level_half:.4f} eV")
print(f"pocket level, equal density = {level_full:.4f} eV")
print(f"neck, belly half-widths = {k_neck:.3f}, {k_belly:.3f} nm^-1")
print(f"cyclotron mass at kz=0 = {mass/sc.m_e:.3f} electron masses")
print(f"omega_c tau at 10 T = {omega*tau0:.3f}")
print(f"largest scaled grid-orbit difference at 3 T = {grid_error:.1e}")
print(f"density of states ratio, two slicings = {dos_x/dos_z:.6f}")
r0c, r0o = rho(closed, 0.), rho(opened, 0.)
print(f"zero-field rho_xx = {r0c[0,0]*1e8:.4f} microohm cm")
print(f"zero-field rho_zz = {r0o[1,1]*1e8:.4f} microohm cm")
print("relative rise of resistivity, n_e = n_h/2 (no unit):")
print("B(T)  closed xx   open zz   open yy")
for field in (5., 10., 20., 40.):
    print(f"{field:4.0f} {rise(closed,0,field):10.4f}"
          f" {rise(opened,1,field):10.3f} {rise(opened,0,field):9.4f}")
print("relative rise, n_e = n_h (no unit):")
print("B(T)  closed xx   open zz   open yy")
for field in (10., 40.):
    print(f"{field:4.0f} {rise(comp_closed,0,field):10.3f}"
          f" {rise(comp_open,1,field):10.3f}"
          f" {rise(comp_open,0,field):9.4f}")
print(f"tube alone, closed, rise at 40 T = {rise(tube_z,0,40.):.5f}")
print("exponent of rho in B: 200-400 T (formal), 20-40 T")
for name, high, low in exponents:
    print(f"  {name}: {high:.4f}, {low:.4f}")
print(f"closed limit of rho_xx = {rho_limit*1e8:.4f} microohm cm")
print(f"open rho_zz/B^2 limit = {coefficient*1e8:.3e} microohm cm/T^2")
print(f"open limit of rho_yy = {rho_pp_limit*1e8:.4f} microohm cm")
print(f"Hall limit B sigma_xy/(e(n_h-n_e)) = {hall:.6f}")
print(f"rms in-plane speed = {v:.3e} m/s; path = {v*tau0*1e9:.0f} nm")
print(f"closed orbit width at 10 T = {width:.0f} nm")
print(f"{film:.0f} nm film, tube speed: tau about {tau_film*1e12:.3f} ps")
print(f"  rise at 10 T: closed {rise(closed,0,B,tau_film):.4f},"
      f" open zz {rise(opened,1,B,tau_film):.4f}")
print(f"room temperature, rough tau = {tau_room*1e15:.0f} fs")
print(f"  rise at 10 T: closed {rise(closed,0,B,tau_room):.2e},"
      f" open zz {rise(opened,1,B,tau_room):.2e}")
print(f"scattering rate varied by {aniso:.1f} cos(4 phi) on the tube:")
print(f"  closed rise, 10 T: {rise(closed,0,B):.4f} to"
      f" {rise_anisotropic(half,0,B,0,1,aniso):.4f}")
print(f"  open zz rise, 3 T: {rise(opened,1,3.):.4f} to"
      f" {rise_anisotropic(half,1,3.,1,2,aniso):.4f}")
print(f"breakdown field at rms speed, {gap} eV gap = {B_break:.0f} T;"
      f" chance at 10 T = {np.exp(-B_break/B):.1e}")
print(f"Landau spacing at 10 T = {hbar*omega/e*1e3:.3f} meV;"
      f" kT at 4 K = {kB*T/e*1e3:.3f} meV")
print(f"quantum oscillation damping factor, tube neck = {damping:.1e}")
print(f"kT/(4t-EF) at 4 K = {kB*T/e/(4*t-EF):.1e}")
print("finished without a failed check")
```

It prints:

```
lattice constant a = 0.389 nm; t = 0.25 eV; tz = 0.02 eV
tube Fermi level = 0.8 eV; band top at 4t+2tz = 1.04 eV
electron hopping ts = 0.15 eV; tau = 5.0 ps
hole density = 9.1365 nm^-3 = 0.1345 per atom
pocket level, half density = -1.2588 eV
pocket level, equal density = -0.9903 eV
neck, belly half-widths = 2.949, 3.637 nm^-1
cyclotron mass at kz=0 = 2.194 electron masses
omega_c tau at 10 T = 4.009
largest scaled grid-orbit difference at 3 T = 4.8e-08
density of states ratio, two slicings = 1.000005
zero-field rho_xx = 0.1130 microohm cm
zero-field rho_zz = 0.3095 microohm cm
relative rise of resistivity, n_e = n_h/2 (no unit):
B(T)  closed xx   open zz   open yy
   5     2.5873      2.991    0.0671
  10     5.2615     11.877    0.1239
  20     7.0954     47.251    0.1703
  40     7.7728    188.546    0.1909
relative rise, n_e = n_h (no unit):
B(T)  closed xx   open zz   open yy
  10     14.676      7.349    0.0881
  40    234.776    117.365    0.1365
tube alone, closed, rise at 40 T = 0.00185
exponent of rho in B: 200-400 T (formal), 20-40 T
  closed, n_e=n_h/2, rho_xx: 0.0013, 0.1159
  open, n_e=n_h/2, rho_zz: 1.9997, 1.9739
  open, n_e=n_h/2, rho_yy: 0.0003, 0.0251
  closed, n_e=n_h, rho_xx: 1.9998, 1.9817
  closed, n_e=n_h, rho_yy: 1.9998, 1.9817
  open, n_e=n_h, rho_zz: 1.9996, 1.9633
  open, n_e=n_h, rho_yy: 0.0003, 0.0191
  two crossed tubes, rho_zz: 0.0001, 0.0107
closed limit of rho_xx = 1.0203 microohm cm
open rho_zz/B^2 limit = 3.644e-02 microohm cm/T^2
open limit of rho_yy = 0.1356 microohm cm
Hall limit B sigma_xy/(e(n_h-n_e)) = 0.999952
rms in-plane speed = 1.722e+05 m/s; path = 861 nm
closed orbit width at 10 T = 439 nm
50 nm film, tube speed: tau about 0.274 ps
  rise at 10 T: closed 0.0460, open zz 0.0367
room temperature, rough tau = 10 fs
  rise at 10 T: closed 6.14e-05, open zz 4.88e-05
scattering rate varied by 0.3 cos(4 phi) on the tube:
  closed rise, 10 T: 5.2615 to 5.4163
  open zz rise, 3 T: 1.0823 to 1.1070
breakdown field at rms speed, 0.1 eV gap = 805 T; chance at 10 T = 1.1e-35
Landau spacing at 10 T = 0.528 meV; kT at 4 K = 0.345 meV
quantum oscillation damping factor, tube neck = 3.0e-05
kT/(4t-EF) at 4 K = 1.7e-03
finished without a failed check
```
